# Fock–Darwin levels: from harmonic shells to Landau levels in a dot: a program that tests the result

```python
# Result under test: an electron (charge -e, mass m) in the plane, with potential
# m w0^2 r^2 / 2 and field B along +z, has the levels
#   E = hbar w+ (n_plus + 1/2) + hbar w- (n_minus + 1/2),  n_plus, n_minus = 0, 1, ...
#   w+- = Omega +- wc/2,  Omega = sqrt(w0^2 + wc^2/4),  wc = e B / m,
# with angular momentum l = n_plus - n_minus in units of hbar.
# Example units: meV, nm, T. Dimensionless tests use hbar = m = e = 1.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, eigvalsh
from scipy.optimize import brentq
from scipy.special import j0

MEV = 1e-3 * const.e
mass_ratio = 0.067        # effective mass / electron mass, rough GaAs value
conf = 3.0                # hbar w0 in meV, rough value for a gate-defined dot
well_width = 12.0         # nm
gap = 1520.0              # meV, rough GaAs gap
permittivity = 12.9       # relative, rough GaAs value
g_factor = 0.44           # magnitude, rough GaAs value
quartic_radius = 150.0    # nm, V = m w0^2 r^2 (1 + r^2/R^2) / 2
temperature = 0.3         # K
hbar2_over_m = const.hbar**2 / (mass_ratio * const.m_e) / MEV * 1e18  # meV nm^2


def cyclotron(field):
    """hbar wc in meV for a field in tesla."""
    return const.hbar * const.e * field / (mass_ratio * const.m_e) / MEV


def modes(w0, wc):
    omega = np.hypot(w0, wc / 2)
    return omega + wc / 2, omega - wc / 2


def level(n_plus, n_minus, w0, wc):
    fast, slow = modes(w0, wc)
    return fast * (n_plus + 0.5) + slow * (n_minus + 0.5)


# --- Ladder-built states inserted in the original Hamiltonian, exactly ---
x, y = sp.symbols("x y", real=True)
w0_s, b_s, om_s = sp.Integer(2), sp.Integer(3), sp.Rational(5, 2)
assert om_s**2 == w0_s**2 + b_s**2 / 4


def grad(f, v):
    """Derivative of f * exp(-Omega r^2/2), with the Gaussian divided out."""
    return sp.expand(sp.diff(f, v) - om_s * v * f)


def pi_x(f):
    return sp.expand(-sp.I * grad(f, x) - b_s * y * f / 2)


def pi_y(f):
    return sp.expand(-sp.I * grad(f, y) + b_s * x * f / 2)


def hamiltonian(f):
    return (pi_x(pi_x(f)) + pi_y(pi_y(f))) / 2 + w0_s**2 * (x**2 + y**2) * f / 2


def raise_mode(f, sign):
    """Circular raising operator, up to a constant factor."""
    up_x = 2 * om_s * x * f - sp.diff(f, x)
    up_y = 2 * om_s * y * f - sp.diff(f, y)
    return sp.expand(up_x + sign * sp.I * up_y)


for n_p in range(3):
    for n_m in range(3):
        state = sp.Integer(1)
        for _ in range(n_p):
            state = raise_mode(state, 1)
        for _ in range(n_m):
            state = raise_mode(state, -1)
        half = sp.Rational(1, 2)
        energy = (om_s + b_s / 2) * (n_p + half) + (om_s - b_s / 2) * (n_m + half)
        assert state != 0
        assert sp.expand(hamiltonian(state) - energy * state) == 0
        ang = -sp.I * (x * grad(state, y) - y * grad(state, x))
        assert sp.expand(ang - (n_p - n_m) * state) == 0


# --- Diagonalization in the gauge A = (-B y, 0), Cartesian oscillator basis ---
def cartesian_levels(wx, wy, wc, size, count):
    w = np.hypot((wx + wy) / 2, wc / 2)
    a = np.diag(np.sqrt(np.arange(1.0, size + 2)), 1)
    q = (a + a.T) / np.sqrt(2 * w)
    p = 1j * np.sqrt(w / 2) * (a.T - a)
    q1, p1 = q[:size, :size], p[:size, :size]
    q2, p2 = (q @ q)[:size, :size], (p @ p)[:size, :size]
    one = np.eye(size)
    h = (np.kron(p2, one) + np.kron(one, p2)) / 2 - wc * np.kron(p1, q1)
    h = h + wx**2 / 2 * np.kron(q2, one) + (wy**2 + wc**2) / 2 * np.kron(one, q2)
    return eigvalsh(h, subset_by_index=[0, count - 1])


def classical_modes(wx, wy, wc):
    """Slow and fast frequency from the classical equations of motion."""
    motion = np.array([[0, 0, 1, 0], [0, 0, 0, 1],
                       [-wx**2, 0, 0, -wc], [0, -wy**2, wc, 0]], dtype=float)
    return np.sort(np.abs(np.linalg.eigvals(motion).imag))[::2]


# Here w+/w- = 4, so the regrouped degeneracies are tested as well.
found = cartesian_levels(1.0, 1.0, 1.5, 32, 15)
expected = np.sort([level(i, j, 1.0, 1.5) for i in range(12) for j in range(30)])[:15]
gauge_error = np.max(np.abs(found - expected))
assert gauge_error < 1e-6
quanta = np.rint((found - found[0]) / modes(1.0, 1.5)[1]).astype(int)
regrouped = np.bincount(quanta)
assert list(regrouped) == [m // 4 + 1 for m in range(9)]
slow_c, fast_c = classical_modes(1.0, 1.0, 1.5)
assert np.allclose([fast_c, slow_c], modes(1.0, 1.5), atol=1e-10)
# An elliptic dot also has levels made of its two classical frequencies.
slow_e, fast_e = classical_modes(1.2, 0.8, 1.0)
ellipse = np.sort([fast_e * (i + 0.5) + slow_e * (j + 0.5)
                   for i in range(8) for j in range(12)])[:6]
assert np.allclose(cartesian_levels(1.2, 0.8, 1.0, 24, 6), ellipse, atol=1e-6)

# --- Radial finite differences for the example; Omega is not used here ---
STEP, POINTS = 0.1, 2500  # nm, number of cells


def radial(l, field, count=1, quartic=0.0):
    i = np.arange(1, POINTS)
    r = (np.arange(POINTS) + 0.5) * STEP
    flux = const.e * field / const.hbar * 1e-18  # nm^-2
    pot = hbar2_over_m / 2 * (l / r + flux * r / 2)**2
    pot = pot + conf**2 / (2 * hbar2_over_m) * r**2 * (1 + quartic * r**2)
    off = -hbar2_over_m / 2 * i / (STEP**2 * np.sqrt((i - 0.5) * (i + 0.5)))
    e, v = eigh_tridiagonal(hbar2_over_m / STEP**2 + pot, off,
                            select="i", select_range=(0, count - 1))
    return r, e, v


radial_error = 0.0
wc2 = cyclotron(2.0)
for l in range(-3, 4):
    r, e, v = radial(l, 2.0, 2)
    for n in range(2):
        n_p, n_m = n + max(l, 0), n + max(-l, 0)
        radial_error = max(radial_error, abs(e[n] / level(n_p, n_m, conf, wc2) - 1))
        r2 = np.sum(v[:, n]**2 * r**2) / np.sum(v[:, n]**2)
        r2_formula = hbar2_over_m / np.hypot(conf, wc2 / 2) * (n_p + n_m + 1)
        assert abs(r2 / r2_formula - 1) < 5e-4
assert radial_error < 2e-4  # second-order grid error
assert abs(radial(2, 2.0)[1][0] - radial(-2, 2.0)[1][0] - 2 * wc2) < 2e-3

# Shells at zero field: count the states found near each multiple of hbar w0.
zero = np.concatenate([radial(l, 0.0, 2)[1] for l in range(-3, 4)]) / conf
zero = zero[zero < 4.5]
assert np.max(np.abs(zero - np.rint(zero))) < 1e-3
shells = np.bincount(np.rint(zero).astype(int))[1:]
assert list(shells) == [1, 2, 3, 4]

# Weak field: quadratic rise of the ground level (next term is 0.5 percent).
rise = radial(0, 0.5)[1][0] - radial(0, 0.0)[1][0]
assert abs(rise / (cyclotron(0.5)**2 / (8 * conf)) - 1) < 0.01

# Strong field: ladder step and its first correction.
wc10 = cyclotron(10.0)
fast10, slow10 = modes(conf, wc10)
step10 = radial(-1, 10.0)[1][0] - radial(0, 10.0)[1][0]
small = (conf / wc10)**2
assert abs(step10 / (conf**2 / wc10) - (1 - small)) < 3 * small**2

# Density of the filled lowest branch, well inside its edge.
density = np.zeros(POINTS)
for l in range(0, -20, -1):
    r, e, v = radial(l, 10.0)
    density += v[:, 0]**2 / np.sum(v[:, 0]**2) / (2 * np.pi * r * STEP)
branch_density = np.hypot(conf, wc10 / 2) / (np.pi * hbar2_over_m)  # nm^-2
assert abs(density[200] / branch_density - 1) < 2e-3
landau_density = const.e * 10.0 / const.h * 1e-18  # nm^-2

# Crossings at integer w+/w-.
crossing = {k: (k - 1) / np.sqrt(k) * conf / cyclotron(1.0) for k in (2, 3, 4)}
for k, field in crossing.items():
    assert abs(radial(1, field)[1][0] - radial(-k, field)[1][0]) < 2e-3

# --- Effects left out of the model ---
length0 = np.sqrt(hbar2_over_m / conf)
length10 = np.sqrt(hbar2_over_m / np.hypot(conf, wc10 / 2))
# Mean inverse distance of two electrons in the Gaussian, from its form factor.
rr, qq = np.linspace(0, 8, 4001), np.linspace(0, 9, 301)
weight = 2 * rr * np.exp(-rr**2) * (rr[1] - rr[0])
form = j0(np.outer(qq, rr)) @ weight
inverse_distance = (np.sum(form**2) - form[0]**2 / 2) * (qq[1] - qq[0])
assert abs(inverse_distance - np.sqrt(np.pi / 2)) < 1e-5
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e12  # meV nm
repulsion0 = coulomb * np.sqrt(np.pi / 2) / length0
repulsion10 = coulomb * np.sqrt(np.pi / 2) / length10

well_energy = hbar2_over_m / 2 * (np.pi / well_width)**2
mass_growth = np.sqrt(1 + 4 * well_energy / gap)


def two_band(in_plane):
    """Energy at a given parabolic in-plane kinetic energy, two-band dispersion."""
    return brentq(lambda e: e * (1 + e / gap) - well_energy - in_plane, 0, gap,
                  xtol=1e-12)


assert abs(2.0 / (two_band(1.0) - two_band(-1.0)) / mass_growth - 1) < 1e-4
fast_np, slow_np = modes(conf / np.sqrt(mass_growth), wc10 / mass_growth)

ell0 = classical_modes(1.025 * conf, 0.975 * conf, 0.0)
ell10 = classical_modes(1.025 * conf, 0.975 * conf, wc10)


def shell_split(quartic):
    return radial(0, 0.0, 2, quartic)[1][1] - radial(2, 0.0, 1, quartic)[1][0]


base = shell_split(0.0)
weak = 1 / (50 * quartic_radius**2)
assert abs((shell_split(weak) - base) / (conf * length0**2 * weak) - 1) < 0.03
quartic_split = shell_split(1 / quartic_radius**2) - base

zeeman10 = g_factor * const.value("Bohr magneton") * 10.0 / MEV
thermal = const.k * temperature / MEV
dot_conf, dot_mass = 50.0, 0.07  # meV, mass ratio: rough self-assembled dot
dot_field = dot_conf * MEV * dot_mass * const.m_e / (const.hbar * const.e)

# --- Numbers for the text ---
print(f"effective mass / electron mass: {mass_ratio}")
print(f"hbar w0: {conf:.2f} meV")
print(f"oscillator length at B=0: {length0:.2f} nm")
print(f"oscillator length at 10 T: {length10:.2f} nm")
print(f"hbar wc per tesla: {cyclotron(1.0):.4f} meV")
print("columns: B (T); hbar wc, Omega, w+, w- (meV)")
for field in (0.0, 1.0, 2.0, 5.0, 10.0):
    wc = cyclotron(field)
    fast, slow = modes(conf, wc)
    print(f"{field:5.1f} {wc:8.3f} {np.hypot(conf, wc/2):8.3f} {fast:8.3f} {slow:8.3f}")
for field, top in ((2.0, 6), (10.0, 4)):
    wc = cyclotron(field)
    table = sorted((level(i, j, conf, wc), i, j) for i in range(6) for j in range(12))
    for energy, i, j in table[:top]:
        print(f"{field:.0f} T level n+={i} n-={j} l={i-j}: {energy:.3f} meV")
print(f"10 T level n+=1 n-=0 l=1: {level(1, 0, conf, wc10):.3f} meV")
print(f"Landau energy hbar wc/2 at 10 T: {wc10/2:.3f} meV")
print(f"hbar w0^2/wc at 10 T: {conf**2/wc10:.4f} meV")
print(f"ladder step at 10 T, radial solver: {step10:.4f} meV")
below = sum(level(0, j, conf, wc10) < level(1, 0, conf, wc10) for j in range(500))
print(f"n+=0 states below n+=1,n-=0 at 10 T: {below}")
print(f"branch density at 10 T: {branch_density*1e3:.4f} per 1000 nm^2")
print(f"eB/h at 10 T: {landau_density*1e3:.4f} per 1000 nm^2")
for k, field in crossing.items():
    print(f"field where w+/w- = {k}: {field:.3f} T")
print(f"field where wc = w0: {conf/cyclotron(1.0):.3f} T")
print(f"same, dot of {dot_conf:.0f} meV and mass {dot_mass}: {dot_field:.1f} T")
print(f"shell degeneracies found at B=0: {shells.tolist()}")
print(f"degeneracies found at w+/w-=4: {regrouped.tolist()}")
print(f"largest error, other gauge: {gauge_error:.1e} (units of hbar w0)")
print(f"largest relative error, radial solver: {radial_error:.1e}")
print(f"Zeeman splitting at 10 T (|g|={g_factor}): {zeeman10:.3f} meV")
print(f"kT at {temperature} K: {thermal:.4f} meV")
print(f"T where kT = hbar w- at 10 T: {slow10*MEV/const.k:.2f} K")
print(f"first-order Coulomb cost of 2nd electron in the same Gaussian, B=0: {repulsion0:.2f} meV")
print(f"first-order Coulomb cost of 2nd electron in the same Gaussian, 10 T: {repulsion10:.2f} meV")
print(f"subband spacing, {well_width:.0f} nm infinite well: {3*well_energy:.1f} meV")
print(f"in-plane mass growth, gap {gap:.0f} meV: factor {mass_growth:.4f}")
print(f"its change of hbar w+ at 10 T, small-k mass only: {fast_np-fast10:.3f} meV")
print(f"its change of hbar w- at 10 T, small-k mass only: {slow_np-slow10:.5f} meV")
print(f"5% ellipticity, split of N=1 at B=0: {ell0[1]-ell0[0]:.3f} meV")
print(f"5% ellipticity at fixed mean frequency, change of hbar w- at 10 T: {ell10[0]-slow10:.6f} meV")
print(f"quartic term R={quartic_radius:.0f} nm, N=2 split: {quartic_split:.4f} meV")
print("success")
```

Printed output:

```
effective mass / electron mass: 0.067
hbar w0: 3.00 meV
oscillator length at B=0: 19.47 nm
oscillator length at 10 T: 11.15 nm
hbar wc per tesla: 1.7279 meV
columns: B (T); hbar wc, Omega, w+, w- (meV)
  0.0    0.000    3.000    3.000    3.000
  1.0    1.728    3.122    3.986    2.258
  2.0    3.456    3.462    5.190    1.734
  5.0    8.639    5.259    9.579    0.940
 10.0   17.279    9.145   17.785    0.506
2 T level n+=0 n-=0 l=0: 3.462 meV
2 T level n+=0 n-=1 l=-1: 5.196 meV
2 T level n+=0 n-=2 l=-2: 6.930 meV
2 T level n+=1 n-=0 l=1: 8.652 meV
2 T level n+=0 n-=3 l=-3: 8.664 meV
2 T level n+=1 n-=1 l=0: 10.386 meV
10 T level n+=0 n-=0 l=0: 9.145 meV
10 T level n+=0 n-=1 l=-1: 9.651 meV
10 T level n+=0 n-=2 l=-2: 10.158 meV
10 T level n+=0 n-=3 l=-3: 10.664 meV
10 T level n+=1 n-=0 l=1: 26.930 meV
Landau energy hbar wc/2 at 10 T: 8.639 meV
hbar w0^2/wc at 10 T: 0.5209 meV
ladder step at 10 T, radial solver: 0.5061 meV
n+=0 states below n+=1,n-=0 at 10 T: 36
branch density at 10 T: 2.5596 per 1000 nm^2
eB/h at 10 T: 2.4180 per 1000 nm^2
field where w+/w- = 2: 1.228 T
field where w+/w- = 3: 2.005 T
field where w+/w- = 4: 2.604 T
field where wc = w0: 1.736 T
same, dot of 50 meV and mass 0.07: 30.2 T
shell degeneracies found at B=0: [1, 2, 3, 4]
degeneracies found at w+/w-=4: [1, 1, 1, 1, 2, 2, 2, 2, 3]
largest error, other gauge: 3.9e-13 (units of hbar w0)
largest relative error, radial solver: 6.3e-06
Zeeman splitting at 10 T (|g|=0.44): 0.255 meV
kT at 0.3 K: 0.0259 meV
T where kT = hbar w- at 10 T: 5.87 K
first-order Coulomb cost of 2nd electron in the same Gaussian, B=0: 7.19 meV
first-order Coulomb cost of 2nd electron in the same Gaussian, 10 T: 12.55 meV
subband spacing, 12 nm infinite well: 116.9 meV
in-plane mass growth, gap 1520 meV: factor 1.0500
its change of hbar w+ at 10 T, small-k mass only: -0.824 meV
its change of hbar w- at 10 T, small-k mass only: -0.00070 meV
5% ellipticity, split of N=1 at B=0: 0.150 meV
5% ellipticity at fixed mean frequency, change of hbar w- at 10 T: -0.000326 meV
quartic term R=150 nm, N=2 split: 0.0457 meV
success
```
